\section*{Inferring pulse saturation from a doubled dose in atomic layer epitaxy}

\section*{Question}

I am stuck on an exercise about pulsed growth. A film is grown by alternating a metal precursor with a second reactant that regenerates the surface. When the precursor dose is doubled, with everything else unchanged, the growth per cycle rises by 20 per cent. I am told to assume exponential saturation and complete regeneration of the surface, and to show that the original pulse had reached 80 per cent saturation.

My attempt was this. The doubled pulse gives 1.2 times the original growth. If the doubled pulse saturates the surface, the original one reached $1/1.2$, or about 83 per cent. That is close to 80 but not equal to it. Where does the difference come from? I also don't see what complete regeneration has to do with the answer, or how far I could trust the 80 per cent for a real film.

\section*{Answer}

Your estimate assumes that the doubled pulse finishes the job. An exponential approach to saturation leaves some sites open after any finite pulse, so the doubled pulse falls short too. The exponential law tells you by how much.

\subsection*{From the surface reaction to the growth law}

Let $\theta$ be the fraction of reactive sites filled during a precursor pulse, $p$ the precursor pressure at the surface and $t$ the time since the pulse began. Suppose that each open site reacts irreversibly, at a rate $kp$ that is the same for all sites and independent of their neighbours. The open fraction is $1-\theta$, so
\begin{equation}
\frac{d\theta}{dt}=kp\,(1-\theta).
\label{eq:rate}
\end{equation}
Complete regeneration enters through the initial condition: the second reactant has reopened every site, so $\theta(0)=0$. At constant pressure, separate the variables and integrate:
\begin{equation}
\int_0^{\theta}\frac{d\theta'}{1-\theta'}=kp\int_0^t dt'
\quad\Longrightarrow\quad
-\ln(1-\theta)=kpt .
\end{equation}
The minus sign comes from differentiating $1-\theta'$. Exponentiation gives
\begin{equation}
\theta=1-e^{-D/D_0},\qquad D=pt,\qquad D_0=\frac1k .
\end{equation}
The dose $D$ is pressure times time, and $D_0$ is the dose that fills a fraction $1-1/e$ of the sites.

Since every cycle starts from the same open surface, every cycle adds the same amount. If each filled site contributes the same thickness and nothing else grows, the growth per cycle is
\begin{equation}
G(D)=G_{\rm sat}\left(1-e^{-D/D_0}\right),
\label{eq:growth}
\end{equation}
where $G_{\rm sat}$ is the plateau for very long pulses. The saturation of the original pulse is $S=G(D)/G_{\rm sat}$.

\subsection*{Doubling the dose}

Write $q=e^{-D/D_0}$ for the fraction of sites left open by the original pulse. Then $S=1-q$. The doubled pulse leaves $e^{-2D/D_0}=q^2$ open: its second half acts on the fraction $q$ and again leaves a fraction $q$ of it. The measured growth ratio is therefore
\begin{equation}
r=\frac{G(2D)}{G(D)}
=\frac{1-q^2}{1-q}
=\frac{(1-q)(1+q)}{1-q}
=1+q .
\end{equation}
The cancellation is allowed because $q<1$ for any nonzero dose. Hence $q=r-1$ and
\begin{equation}
S=1-q=2-r .
\label{eq:result}
\end{equation}
For a 20 per cent rise, $r=1.20$, so $q=0.20$ and $S=0.80$. The original pulse reached 80 per cent saturation.

The doubled pulse reaches $1-0.20^2=0.96$, and $0.96/0.80=1.20$, as required. Your estimate replaced 0.96 by 1. In general $S=G(2D)/(rG_{\rm sat})$, and $G(2D)<G_{\rm sat}$, so $1/r=0.833$ is an upper bound on $S$.

The limits make sense. For a very small dose, $q\to1$ and $r\to2$: few sites are filled, so twice the dose gives nearly twice the growth. For a very large dose, $q\to0$ and $r\to1$. A measured ratio outside $1<r<2$ cannot come from equation~\eqref{eq:growth}, apart from measurement error.

The same reasoning gives a prediction for a tripled dose:
\begin{equation}
\frac{G(3D)}{G(D)}=\frac{1-q^3}{1-q}=1+q+q^2=1.24 .
\end{equation}
Such a third measurement matters because two growth values merely fix the two unknowns $G_{\rm sat}$ and $D_0$. As long as their ratio lies between 1 and 2, they cannot test whether the law is exponential.

\subsection*{An example with numbers}

Take ZnO grown from diethylzinc and water, with the diethylzinc pulse varied. I choose 450~K, a precursor pressure of 0.10~Torr and an original pulse of 0.10~s. Two films of 200 cycles have chosen thicknesses of 32.0~nm and, with the pulse time doubled at the same pressure, 38.4~nm. Then
\begin{equation}
G(D)=\frac{32.0}{200}=0.160\ {\rm nm},\qquad
G(2D)=\frac{38.4}{200}=0.192\ {\rm nm},
\end{equation}
so $r=1.20$ and $S=0.80$. The plateau is $G_{\rm sat}=0.160/0.80=0.200$~nm per cycle.

As a numerical check, equation~\eqref{eq:rate} was integrated from an open surface, and the pulse length was varied until doubling it raised the coverage by a factor 1.20. The coverage at that pulse length was 0.8000.

The original dose is $0.10\times0.10=0.010$~Torr\,s. Since $q=0.20$, $D/D_0=\ln5=1.609$, and $D_0=0.010/1.609=0.0062$~Torr\,s. To reach 99 per cent saturation, the open fraction must fall to 0.01, which needs $D/D_0=\ln100$. At fixed pressure the pulse time is
\begin{equation}
t_{99}=0.10\ {\rm s}\times\frac{\ln100}{\ln5}=0.29\ {\rm s}.
\end{equation}

The data also imply a reaction probability. With roughly 42 Zn atoms per nm$^3$ in ZnO, the plateau corresponds to $N_s=0.200\times42=8.4$ Zn atoms per nm$^2$ per cycle. On a fully open surface the uptake rate is $N_skp=N_s(D/D_0)/t=8.4\times1.609/0.10=135$ per nm$^2$ per second. Kinetic gas theory gives the impact rate $p/\sqrt{2\pi mk_BT}$, where $m$ is the molecular mass. For a molar mass of 123.5~g/mol it is $1.49\times10^5$ per nm$^2$ per second. About $9\times10^{-4}$ of the impacts on an open surface therefore lead to reaction.

\subsection*{What incomplete regeneration would change}

Suppose that the second reactant reopens only a fraction $f$ of the occupied sites in each cycle. Let $v$ be the open fraction just before a precursor pulse, once the cycles have become steady. The pulse leaves $vq$ open and $1-vq$ occupied. Regeneration reopens $f(1-vq)$, and the total must again be $v$:
\begin{equation}
v=vq+f(1-vq).
\end{equation}
Collecting the terms in $v$ gives $v[1-(1-f)q]=f$. The fraction of all sites filled per cycle is then
\begin{equation}
g=v(1-q)=\frac{f(1-q)}{1-(1-f)q}.
\end{equation}
For a very long pulse, $q\to0$ and $g\to f$. The plateau itself is lowered, so two meanings of saturation separate: $g/f$ compares the growth with the plateau that this process can reach, and $g$ compares it with the plateau for full regeneration.

Doubling the dose replaces $q$ by $q^2$. The ratio becomes
\begin{equation}
r=\frac{(1+q)\,[1-(1-f)q]}{1-(1-f)q^2}.
\end{equation}
Take $f=0.90$ and keep the observed $r=1.20$. Multiplying out gives
\begin{align}
(1+q)(1-0.1q)&=1.2(1-0.1q^2),\\
1+0.9q-0.1q^2&=1.2-0.12q^2,\\
0.02q^2+0.9q-0.2&=0 .
\end{align}
The root between 0 and 1 is $q=0.221$. It gives $g/f=0.796$ but $g=0.717$. The growth is still about 80 per cent of the process's own plateau, but only about 72 per cent of what full regeneration would allow. The dose-doubling experiment does not reveal the lost 10 per cent of the plateau.

\subsection*{How far to trust the 80 per cent}

In each case below, the observed 20 per cent rise is held fixed unless the error is in the thicknesses themselves. The strengths of the effects are chosen for illustration, and the effects are treated one at a time.

\paragraph{Thickness errors.} From $S=2-r$, an error in $r$ passes directly into $S$ with the opposite sign. If the two thicknesses are wrong by 1 per cent in opposite directions, $S$ lies at 0.776 or 0.824. Near saturation, the exponential law still gives $S$ to within about 0.02 for these errors, but the small open fraction $q=r-1$ is poorly determined. At $r=1.02$, the same errors would be as large as the rise being measured, so $D_0$ and the pulse time for 99 per cent saturation could not be found reliably.

\paragraph{Slow sites.} Let 10 per cent of the sites react ten times more slowly than the rest. With $z=kpt$ for the fast sites,
\begin{equation}
S=0.9\left(1-e^{-z}\right)+0.1\left(1-e^{-z/10}\right).
\end{equation}
Requiring a ratio of 1.20 between $2z$ and $z$ gives $z=1.68$ and $S=0.748$. The original pulse has filled only $1-e^{-0.168}$, or 15 per cent, of the slow sites, and the doubled pulse 29 per cent. Most of their contribution is invisible in both films. The true plateau is $0.160/0.748=0.214$~nm, not 0.200~nm. The pulse time for 99 per cent saturation suffers far more: it becomes 1.4~s instead of 0.29~s, because the slow sites fill last.

A pulse ten times the original length separates the two cases. The single exponential predicts 0.200~nm per cycle, while the model with slow sites predicts 0.210~nm. That 5 per cent difference is larger than the error of the comparison, but not by much. If each thickness is good to 1 per cent, opposite errors in the first two films shift the predicted 0.200~nm by about 2 per cent, and the long-pulse film adds 1 per cent. A measured excess of only 2 or 3 per cent would leave the question open. A tripled dose would not suffice here, because the two models then give growth ratios of 1.240 and 1.249, which differ by less than 1 per cent.

\paragraph{Parasitic growth.} Suppose that a reaction without self-limitation adds 0.002~nm during the original pulse and twice that during the doubled one. Subtract it before applying equation~\eqref{eq:result}:
\begin{equation}
S=2-\frac{0.192-0.004}{0.160-0.002}=0.810 .
\end{equation}
This is the saturation of the self-limited part. The total growth now has no plateau, because the parasitic part keeps rising with dose. At ten times the original dose it adds 0.020~nm, and the total is 0.215~nm, close to the 0.210~nm of the slow-site example. One long pulse therefore cannot tell these two causes apart. A still longer one can, since growth with slow sites levels off at 0.214~nm.

\paragraph{Valve delay.} If the first 0.01~s of each opening delivers nothing, the effective times are 0.09~s and 0.19~s. Doubling the opening time has multiplied the dose by $0.19/0.09=2.11$. Solving $(1-q^{2.11})/(1-q)=1.20$ gives $q=0.192$ and $S=0.808$.

\paragraph{Precursor depletion.} The surface consumes gas, so its local pressure $p$ can fall below the supplied pressure $p_0$. Model the gas above the wafer as a well-mixed layer of height $h=1.0$~cm, renewed by the flow in $\tau=0.01$~s. If the layer adjusts quickly compared with the pulse, net supply equals uptake:
\begin{equation}
\frac{n_0h}{\tau}\left(1-\frac p{p_0}\right)=N_skp(1-\theta),
\end{equation}
where $n_0$ is the gas density at $p_0$. Dividing by $n_0h/\tau$ and solving for the pressure gives
\begin{equation}
\frac p{p_0}=\frac1{1+\beta(1-\theta)},\qquad
\beta=\frac{N_skp_0\tau}{n_0h}.
\end{equation}
Insert this pressure into equation~\eqref{eq:rate} and separate the variables:
\begin{equation}
\left(\frac1{1-\theta}+\beta\right)d\theta=kp_0\,dt
\quad\Longrightarrow\quad
-\ln(1-\theta)+\beta\theta=kp_0t .
\end{equation}
The original pulse ends at $\theta=S$ and the doubled one at $\theta=rS$, so
\begin{equation}
-\ln(1-rS)+\beta rS=2\left[-\ln(1-S)+\beta S\right].
\end{equation}
Using the uptake rate found above, $\beta=0.063$, and the solution is $S=0.802$. Depletion is a small correction for this gas supply; slower renewal would increase $\beta$.

\subsection*{Comparison with real growth}

The temperature and a plateau near 0.2~nm per cycle are rough typical values for this ZnO process. The pressure and pulse time are plausible round values for a small reactor, and the reaction probability is an inference from the chosen data, not a measured property of diethylzinc. Real surfaces can break the assumption of identical, independent sites, for example when adsorbed molecules crowd their neighbours. In the slow-site example $S$ moves from 0.80 to about 0.75. Other rate laws can move it further. If the rate is proportional to $(1-\theta)^2$, as when a molecule needs two open sites and the open sites stay randomly mixed, then $\theta=z/(1+z)$ with $z$ proportional to the dose. A ratio of 1.20 then requires $2(1+z)/(1+2z)=1.20$, so $z=2$ and $S$ is only 0.67. If instead the molecules stay fixed on pairs of neighbouring sites, isolated open sites are stranded and this law fails: on a square lattice the surface jams at about 91 per cent coverage, and the same ratio corresponds to about 0.73 of that plateau. At higher temperature, precursor decomposition can add growth that does not saturate, and the parasitic correction then matters more.

Saturation also does not mean a complete crystal layer. Along the hexagonal axis of ZnO, one Zn--O layer is roughly 0.26~nm thick, more than the 0.200~nm plateau. The 80 per cent refers to the growth available in one cycle under the chosen conditions, not to 80 per cent of a crystal monolayer.

So the exercise's answer is exact within its assumptions. For a real film, I would use $2-r$ as a first estimate and then measure a much longer pulse to see whether the predicted plateau is there. Finding it supports the exponential law but does not prove complete regeneration: with $f=0.90$ the long pulse would give 0.201~nm, almost the predicted value. The numerical output below lists the main values.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Number of cycles: 200
Thickness, original pulse: 32.0 nm
Thickness, doubled pulse: 38.4 nm
Temperature: 450 K
Precursor pressure: 0.10 Torr
Original pulse time: 0.10 s
Growth per cycle, original: 0.160 nm
Growth per cycle, doubled: 0.192 nm
Growth ratio r: 1.200
Fraction left open q: 0.200
Saturation S = 2 - r: 0.8000
Saturation from integrated rate equation: 0.8000
Saturation of doubled pulse: 0.9600
Upper bound 1/r: 0.8333
D/D0: 1.6094
Plateau growth per cycle: 0.2000 nm
Original dose: 0.0100 Torr s
Dose constant D0: 0.00621 Torr s
Pulse time for 99 per cent: 0.286 s
Zn density in ZnO (rough input): 42 per nm^3
Molar mass of diethylzinc: 123.5 g/mol
Zn atoms per cycle at plateau: 8.40 per nm^2
Impact flux: 1.490e+05 per nm^2 per s
Reaction probability per impact: 9.07e-04
Assumed thickness error: 1 per cent
S range with opposite errors: 0.776 to 0.824
Assumed reopened fraction f: 0.90
S with that f, of its own plateau: 0.7965
Same growth, of full-regeneration plateau: 0.7168
Assumed slow-site share: 0.10
Assumed slow-site relative speed: 0.10
S with slow sites: 0.7477
Growth at 10 times dose, ideal: 0.2000 nm
Growth at 10 times dose, slow sites: 0.2100 nm
Assumed parasitic growth: 0.002 nm per original pulse
S with parasitic growth removed: 0.8101
Assumed valve delay: 0.010 s
True dose ratio with delay: 2.111
S with valve delay: 0.8077
Assumed gas layer height: 1.0 cm
Assumed gas renewal time: 0.010 s
Initial uptake / supply, beta: 0.0630
S with depletion: 0.8019
\end{verbatim}
